\section*{Photon recycling and the external efficiency of a light-emitting layer}

\section{Problem}

An electron and a hole injected into a semiconductor layer can recombine in two ways. With probability $\eta=0.99$, the internal radiative efficiency, they emit a photon; otherwise their energy becomes heat. A photon leaves the layer with probability $P=0.02$. Every photon that does not leave is reabsorbed and creates one new electron-hole pair, which faces the same choices as the first.

\begin{enumerate}
\item Estimate by a scaling argument the external efficiency $\eta_{\rm ext}$, the probability that one injected pair finally yields a photon outside.
\item Sum the contributions of all generations and find $\eta_{\rm ext}$. How many emissions occur per injected pair, and how does recycling change the decay time?
\item Compare the estimate with the exact result, and find how sensitive the efficiency is to $\eta$.
\item For a gallium arsenide layer $1\,\mu$m thick, explain where $P\approx0.02$ comes from, and size the effects of an imperfect mirror, Auger recombination, free-carrier absorption and the edges.
\end{enumerate}

Three assumptions define the model in the first three parts. The numbers $\eta$ and $P$ are the same in every generation; no photon is absorbed without creating a pair; and every injected pair reaches the layer. The efficiency is a ratio of particle numbers, so no choice of electromagnetic units enters.

\section{First estimate by scaling}

Without recycling, the pair has one chance to send out a photon, and the efficiency is $\eta P\approx0.02$. With recycling, a failed escape is followed by another attempt. What ends the attempts is heat, which claims a fraction $\delta=1-\eta=0.01$ of the pairs in each generation. If heat were the sole way to end, a pair would last for about $1/\delta=100$ generations. At $0.02$ escapes per generation this would offer about two escapes, more than the one that is possible. Escape must therefore be the likelier ending, and the efficiency is of order one.

The estimate becomes sharper when the two endings are set against each other. In each generation, escape has a probability of about $P$ and heat a probability of $\delta$. Everything else restarts the process and favours neither ending. The outcomes are thus divided in the ratio $P:\delta=2:1$, and
\begin{equation}
\eta_{\rm est}=\frac{P}{P+\delta}=\frac{0.02}{0.03}\approx0.667 .
\label{est}
\end{equation}
This step replaces the escape probability per pair, $\eta P$, by $P$. It is justified when $\delta\ll1$.

\section{Exact solution}

\subsection{The series}

Follow one pair through one generation. It ends outside with probability $\eta P$, because it must first emit and the photon must then escape. It ends as heat with probability $1-\eta$. It is replaced by a new pair with probability
\begin{equation}
r=\eta(1-P)=0.99\times0.98=0.9702 .
\end{equation}
The three probabilities exhaust the possibilities:
\begin{equation}
\eta P+(1-\eta)+\eta(1-P)=1 .
\end{equation}

For the photon to escape at the $k$th emission, the pair must have been replaced $k-1$ times. The probability is $\eta P\,r^{k-1}$. These events exclude one another, so their probabilities add. After at most $K$ emissions the sum is
\begin{equation}
S_K=\eta P\,(1+r+r^2+\dots+r^{K-1}).
\end{equation}
Multiplication by $r$ shifts each term by one place. Subtraction then removes all terms but the first and the last:
\begin{equation}
S_K-rS_K=\eta P(1-r^K),\qquad
S_K=\eta P\,\frac{1-r^K}{1-r}.
\label{partial}
\end{equation}
Since $r<1$, $r^K$ tends to zero as $K$ grows, and
\begin{equation}
\boxed{\;\eta_{\rm ext}=\frac{\eta P}{1-\eta(1-P)}\;}
=\frac{0.0198}{0.0298}=0.664 .
\label{main}
\end{equation}
About two thirds of the injected pairs give light outside, although a single photon escapes with a chance of one in fifty.

The heat can be summed in the same way. A pair of generation $k$ exists with probability $r^{k-1}$ and ends as heat with probability $1-\eta$, so the heat share is
\begin{equation}
\frac{1-\eta}{1-r}=\frac{0.01}{0.0298}=0.336 .
\end{equation}
The two shares add to one because $\eta P+1-\eta=1-r$.

The series converges slowly. Its partial sums are $0.020$ after one emission, $0.173$ after ten, $0.420$ after 33 and $0.632$ after one hundred. To reach 90\% of the final value, equation (\ref{partial}) requires $r^K\le0.1$, or
\begin{equation}
K\ge\frac{\ln0.1}{\ln0.9702}=76.1 ,
\end{equation}
where the inequality has this direction because both logarithms are negative. Hence 77 emissions are needed.

\subsection{Number of emissions}

A pair of generation $k$ exists with probability $r^{k-1}$ and emits with probability $\eta$. The mean number of emissions per injected pair is therefore
\begin{equation}
N=\sum_{k=1}^{\infty}\eta r^{k-1}=\frac{\eta}{1-r}=\frac{0.99}{0.0298}=33.2 .
\end{equation}
Each emission has the escape probability $P$, so $\eta_{\rm ext}=PN$, in agreement with (\ref{main}). Recycling does not make escape easier for any one photon; it supplies more photons.

\subsection{The same result from rates}

Let $n$ be the density of excess electrons in a p-type layer, small compared with the hole density $p$. Radiative and nonradiative recombination then have constant rates $k_r$ and $k_{nr}$ per electron. The lifetime without recycling is $\tau=1/(k_r+k_{nr})$, and $\eta=k_r\tau$. After a short injection pulse, reabsorption returns a part $1-P$ of the radiative recombination:
\begin{align}
\frac{dn}{dt}&=-(k_r+k_{nr})n+(1-P)k_r n\notag\\
&=-\frac{n}{\tau}\,[1-(1-P)\eta]=-\frac{1-r}{\tau}\,n .
\end{align}
The density decays exponentially with the longer time
\begin{equation}
\tau_{\rm rec}=\frac{\tau}{1-r}.
\label{taurec}
\end{equation}
The light outside per injected electron follows by integration, with $\int_0^\infty n\,dt=n_0\tau_{\rm rec}$:
\begin{equation}
\frac{1}{n_0}\int_0^\infty Pk_r n\,dt=Pk_r\tau_{\rm rec}=\frac{\eta P}{1-r}.
\end{equation}
This is (\ref{main}) again. At higher injection the rates depend on $n$ and the decay is no longer exponential. In a steady state the density is fixed, however, and (\ref{main}) still holds with the value of $\eta$ at that density.

For rough GaAs values, $p=10^{17}$ cm$^{-3}$ and a radiative coefficient $B=2\times10^{-10}$ cm$^3$/s, one has $k_r=Bp=2\times10^7$ s$^{-1}$. The chosen efficiency then fixes $k_{nr}=k_r(1-\eta)/\eta=2.02\times10^5$ s$^{-1}$, a nonradiative lifetime of about $5\,\mu$s. The lifetime rises from $\tau=49.5$ ns to $\tau_{\rm rec}=49.5/0.0298\approx1660$ ns. A measured decay time must therefore be corrected for recycling before it is read as a property of the material. The value of $B$ is uncertain by a factor of a few: detailed balance with the absorption coefficient used below, taken as a step at the gap, gives $5$ to $8\times10^{-10}$ cm$^3$/s. A larger $B$ shortens all these times in proportion and reduces the Auger and edge corrections sized below, while $\eta_{\rm ext}$ at fixed $\eta$ and $P$ is unchanged.

\section{Comparison}

To compare (\ref{main}) with the estimate, write its denominator as $1-\eta+\eta P=\delta+\eta P$:
\begin{equation}
\eta_{\rm ext}=\frac{\eta P}{\delta+\eta P}=\frac{1}{1+\delta/(\eta P)} .
\label{compete}
\end{equation}
The structure is that of (\ref{est}), with $\eta P$ in place of $P$. The relative error of the estimate is
\begin{align}
\frac{\eta_{\rm est}}{\eta_{\rm ext}}-1
&=\frac{\delta+\eta P}{\eta(P+\delta)}-1
=\frac{\delta+\eta P-\eta P-\eta\delta}{\eta(P+\delta)}\notag\\
&=\frac{\delta^2}{\eta(P+\delta)}=\frac{10^{-4}}{0.0297}\approx0.3\% ,
\end{align}
where $\delta-\eta\delta=\delta^2$ was used. The estimate is slightly high because it lets a pair attempt escape without first having to emit. It fails when $\delta$ is not small: for $\eta=0.5$ and $P=1$ it gives $0.67$, while the true value is $0.5$.

Equation (\ref{compete}) also shows the limits. For $P=1$ there is no recycling and $\eta_{\rm ext}=\eta$. For $\eta\to1$ at fixed $P$, $\eta_{\rm ext}\to1$: with no other ending available, each pair's energy finally leaves as light. For $P\to0$ at fixed $\eta<1$, $\eta_{\rm ext}\approx\eta P/\delta\to0$. The order of these two limits matters, since it is the ratio $\delta/P$ that decides the outcome.

The sensitivity to $\eta$ follows from the quotient rule at fixed $P$:
\begin{align}
\frac{d\eta_{\rm ext}}{d\eta}
&=\frac{P[1-\eta(1-P)]+\eta P(1-P)}{[1-\eta(1-P)]^2}\notag\\
&=\frac{P}{(1-r)^2}=22.5 .
\end{align}
A change of $0.001$ in $\eta$ thus moves $\eta_{\rm ext}$ by about $0.02$. Larger changes need the full formula: $\eta=0.98$ gives $0.495$ and $\eta=0.999$ gives $0.952$. An internal efficiency quoted as ``about 99\%'' does not determine the external efficiency well.

\section{A gallium arsenide layer}

\subsection{Origin of the escape probability}

Let $\mu$ be the cosine of the angle between a ray and the layer normal. For isotropic emission, the fraction of rays in an interval $d\mu$ is $d\mu/2$, with $-1<\mu<1$. A ray can leave a layer of refractive index $n_i$ into air if $n_i\sin\theta<1$, which means $\mu>\mu_c=\sqrt{1-1/n_i^2}$. The escape cone of one face holds the fraction
\begin{equation}
\frac12\int_{\mu_c}^1d\mu=\frac{1-\mu_c}{2}=0.0208\qquad(n_i=3.5).
\end{equation}

Absorption on the way out and a mirror at the back modify this number. Let $\alpha$ be the absorption coefficient, $d$ the thickness and $a=\alpha d$. Take the front face as free of reflection inside the cone and totally reflecting outside it. The first condition requires an antireflection coating: a bare face reflects about 30\% at normal incidence, which for the layer found below lowers $P$ from $0.020$ to $0.014$ and $\eta_{\rm ext}$ to $0.59$; a single quarter-wave layer of index $\sqrt{n_i}$ gives $P=0.019$ and $\eta_{\rm ext}=0.65$. Emission is uniform in depth. A ray that starts at optical depth $z$ below the front reaches it with probability $e^{-z/\mu}$, and the average over depth is
\begin{equation}
m(\mu)=\frac1a\int_0^a e^{-z/\mu}\,dz=\frac{\mu}{a}\left(1-e^{-a/\mu}\right).
\end{equation}
By symmetry, $m$ is also the probability that a downward ray reaches the back, with $\mu$ now the magnitude of the cosine. Let $t=e^{-a/\mu}$ be the probability of surviving a full crossing, and $R$ the mirror reflectivity. Upward rays in the cone escape with probability $m$. Downward rays must reach the mirror, be reflected and cross the layer, with probability $mRt$. Thus
\begin{equation}
P=\frac12\int_{\mu_c}^1 m\,(1+Rt)\,d\mu .
\end{equation}
For $R=1$ the integrand is $(\mu/a)(1-t^2)$. The cone is narrow, so $\mu\approx1$ and
\begin{equation}
P\approx0.0208\,\frac{1-e^{-2a}}{a}.
\end{equation}
The full integral equals $0.02$ at $a=0.835$, where this approximation gives $0.0203$. For $d=1\,\mu$m the required absorption coefficient is $8350$ cm$^{-1}$, a reasonable size for GaAs just above its band gap. Without absorption, the perfect mirror would double the escape probability of one cone to $0.042$; at this optical thickness, reabsorption cuts that value by about half.

\subsection{Is $P$ the same in every generation?}

It is, if the depth profile of emission is the same in every generation. Reabsorption alone nearly preserves a uniform profile, because with a perfect mirror trapped rays emitted uniformly in depth are absorbed uniformly in depth. Diffusion removes an uneven starting profile as well, provided electrons spread over the thickness before they recombine. With a rough mobility of 4000 cm$^2$/Vs at 300 K, the Einstein relation gives $D=\mu_e k_BT/e=103$ cm$^2$/s. For faces without surface recombination, the slowest uneven profile is $\cos(\pi z/d)$, with $z$ here the geometric depth. It decays in the time $d^2/(\pi^2D)\approx10$ ps, far shorter than $\tau=49.5$ ns. The depth profile is therefore uniform in each generation. The flight time of a photon, $n_i/(\alpha c)=14$ fs, is negligible as well.

A real emission line contains photons with different $\alpha$. If the line has the same shape in each generation, the series needs just the average of $P$ over the line. The single $\alpha$ used here affects how $P$ and the losses sized below are computed from the layer, not the summation.

\subsection{An imperfect mirror}

Suppose a fraction $Q$ of the photons is lost without creating a pair. The replacement probability becomes $\eta(1-P-Q)$, and the same summation gives
\begin{equation}
\eta_{\rm ext}=\frac{\eta P}{1-\eta(1-P-Q)} .
\label{withQ}
\end{equation}
The denominator is $\delta+\eta P+\eta Q$: the parasitic loss joins the competition on the side of heat.

For a mirror with $R<1$, a downward ray in the cone meets the mirror once and is lost there with probability $m(1-R)$. A trapped ray can meet it repeatedly. One round trip between mirror encounters has the survival factor $Rt^2$, so the losses form a geometric series with sum $(1-R)/(1-Rt^2)$ per ray that reaches the mirror. Downward rays first reach it with probability $m$, upward rays with probability $mt$. Together,
\begin{equation}
Q=\frac{1-R}{2}\left[\int_{\mu_c}^1 m\,d\mu+\int_0^{\mu_c}\frac{m(1+t)}{1-Rt^2}\,d\mu\right].
\end{equation}
For $R$ close to one, replace $R$ by one in the last denominator. Since $1-t^2=(1-t)(1+t)$, the integrand reduces to $m/(1-t)=\mu/a$, and the trapped part becomes $(1-R)\mu_c^2/(4a)$. For $R=0.98$ this is $0.0055$. The full expression gives $Q=0.0058$, and $P$ falls slightly to $0.0199$. Then
\begin{equation}
\eta_{\rm ext}=\frac{0.99\times0.01988}{1-0.99(1-0.01988-0.00577)}=0.556 .
\end{equation}
At this single $\alpha$, a mirror that absorbs 2\% per reflection lowers the efficiency by $0.11$, because each injected pair leads to many emissions inside the layer, and every photon runs the risk of loss anew. A real emission line also contains weakly absorbed photons, which meet the mirror more often before they are reabsorbed. They raise the average loss well above the value used here. Take a line proportional to $\alpha(E)E^2e^{-E/k_BT}$, with $\alpha=8000$ cm$^{-1}$ at the gap, a linear rise above it that doubles $\alpha$ in $0.14$ eV, and an exponential tail of width 5 to 7 meV below it. The average $P$ stays near $0.02$, but the average $Q$ is about $0.011$ to $0.015$, and $\eta_{\rm ext}$ falls to about $0.49$ to $0.46$.

These formulas were tested by following random rays through the layer, with absorption, reflection and re-emission, for 40\,000 injected pairs. The simulated efficiencies are $0.661$ for the perfect mirror and $0.557$ for $R=0.98$. The expected statistical deviation, $\sqrt{\eta_{\rm ext}(1-\eta_{\rm ext})/40\,000}$, is $0.002$ in both cases. The simulated number of emissions with the perfect mirror, $33.6$, lies about two standard deviations above $33.2$, within the five allowed in the test.

\subsection{Auger and free-carrier losses}

If $\eta=0.99$ already includes every nonradiative process, Auger recombination needs no correction. If it was derived from defects alone, a rate $Cp^2$ must be added, because here an electron recombines with one hole and passes the energy to another. A rough coefficient $C=5\times10^{-30}$ cm$^6$/s gives $5\times10^4$ s$^{-1}$, and
\begin{equation}
\eta=\frac{2\times10^7}{2\times10^7+2.02\times10^5+5\times10^4}=0.9876 .
\end{equation}
With the perfect mirror and $P=0.02$ restored, (\ref{main}) yields $\eta_{\rm ext}=0.613$.

Free carriers absorb photons without creating pairs. A rough coefficient of 1 cm$^{-1}$ competes with 8350 cm$^{-1}$, so that $Q\approx0.98/8351=1.2\times10^{-4}$. Equation (\ref{withQ}) gives $0.662$, a minor change at this single $\alpha$. Weakly absorbed photons in the tail of a real line lose a larger share to free carriers.

\subsection{Edges}

Recycling gives electrons more time to diffuse sideways. The diffusion length grows from $\sqrt{D\tau}=23\,\mu$m to $L=\sqrt{D\tau_{\rm rec}}=131\,\mu$m. With the single $\alpha$ used here, photons add little to this spread: along any one direction, the mean square step of a photon is at most $2/\alpha^2\approx3\,\mu$m$^2$, against $2D\tau\approx1000\,\mu$m$^2$ for the electron. Weakly absorbed photons in the low-energy tail of a real emission line travel much farther. With a perfect mirror, a tail of 5 to 7 meV and free-carrier absorption of 1 cm$^{-1}$ as the only limit, they raise the mean square step to several thousand $\mu$m$^2$, above the electron's value. They are left out of this estimate, which therefore covers carrier diffusion alone.

Consider a strip of width $W$ with uniform injection $G$ and the worst case of edges at which $n=0$. The steady state obeys
\begin{equation}
D\frac{d^2n}{dy^2}-\frac{n}{\tau_{\rm rec}}+G=0 .
\end{equation}
With $y=0$ at the centre, the symmetric solution that vanishes at $y=\pm W/2$ is
\begin{equation}
n=G\tau_{\rm rec}\left[1-\frac{\cosh(y/L)}{\cosh(W/2L)}\right].
\end{equation}
The light is proportional to the average of $n$. The average of $\cosh(y/L)$ over the strip is $(2L/W)\sinh(W/2L)$, so the lost share is $\tanh(x)/x$ with $x=W/2L$. For $W=10$ mm, $x\approx38$ and the loss is $2.6\%$ of the light, which lowers $\eta_{\rm ext}$ from $0.664$ to $0.647$. For strips much wider than $L$ the loss grows as $2L/W$ when the device shrinks.

\subsection{The model beside real layers}

The parameters describe a very good GaAs layer between passivating barriers, lifted from its substrate, placed on a mirror and given an antireflection coating in front. The nonradiative lifetime of $5\,\mu$s is long; poorer material has a lower $\eta$, and $\eta=0.9$ at the same $P$ would give $0.018/0.118=0.15$. Of the four corrections sized in the preceding subsections (mirror, Auger recombination, free carriers and edges), each taken alone and at a single $\alpha$, the mirror loss is the largest and moves the result from $0.66$ to $0.56$; the weakly absorbed tail of a real emission line lowers it further, to below $0.5$ for a tail of 5 to 7 meV. A layer left on an absorbing substrate breaks the assumption of complete reabsorption far more strongly. If, for illustration, $Q=0.3$ at unchanged $P$, equation (\ref{withQ}) gives $0.0198/0.3268=0.06$. Without the mirror $P$ falls too: the formulas above with $R=0$ give $P=0.014$, $Q=0.27$ and $\eta_{\rm ext}=0.05$. The value $0.66$ therefore belongs to layers in which parasitic loss per photon is small compared with the sum $P+1-\eta$. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
internal radiative efficiency: 0.99
escape probability per photon: 0.02
escape per pair and generation: 0.0198
repeat probability r: 0.9702
1 - r: 0.0298
partial sum after 1 emissions: 0.0198
partial sum after 10 emissions: 0.1735
partial sum after 33 emissions: 0.4196
partial sum after 100 emissions: 0.6322
emissions needed for 90% of the sum: 77
external efficiency: 0.6644
heat share: 0.3356
mean emissions per injected pair: 33.22
slope d(eta_ext)/d(eta): 22.52
external efficiency at eta=0.98: 0.4949
external efficiency at eta=0.999: 0.9523
simulated external efficiency: 0.661
simulated emissions per pair: 33.6
refractive index: 3.5
escape-cone fraction, one face: 0.02084
layer thickness: 1 um
optical thickness for P: 0.835
absorption coefficient: 8350 cm^-1
hole density: 1e+17 cm^-3
radiative coefficient: 2e-10 cm^3/s
radiative rate: 2e+07 s^-1
nonradiative rate: 2.02e+05 s^-1
nonradiative lifetime: 4.95 us
lifetime without recycling: 49.5 ns
lifetime with recycling: 1661 ns
photon flight time: 14 fs
mirror reflectivity: 0.98
escape probability, real mirror: 0.01988
mirror loss per photon: 0.005769
external efficiency, real mirror: 0.5561
simulated, real mirror: 0.557
Auger coefficient: 5e-30 cm^6/s
Auger rate: 5e+04 s^-1
internal efficiency with Auger: 0.9876
external efficiency with Auger: 0.6135
free-carrier absorption: 1 cm^-1
free-carrier loss per photon: 0.000117
external efficiency, free carriers: 0.6618
temperature: 300 K
electron mobility: 4000 cm2/Vs
diffusion constant: 103.4 cm^2/s
diffusion length, no recycling: 22.6 um
diffusion length, recycling: 131 um
strip width: 10 mm
share lost at edges, worst case: 0.0262
external efficiency with edges: 0.647
\end{verbatim}
